# Why elastic scattering gives a finite mobility without removing Joule heat: test program

```python
"""
Result under test: purely elastic scattering gives a finite linear mobility,
    mu = (e/m) <v^2 tau> / <v^2>,
while the electron energy first changes at second order in the field,
    energy gain = e mu F^2 (t - delay),   delay = <v^2 tau^2>/<v^2 tau>.
Symbols: F field, e charge, m band mass, v speed, tau = 1/rate collision time,
<...> Maxwell average, path = mean free path (tau = path/v in the example).
Scaled units in the tests: speed sqrt(kT/m), length path, energy kT,
field eps = e F path/(kT). The force on the electron points along +z.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, Legendre
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.special import gamma
from scipy import constants as sc

# ---------- quadrature grid in speed and direction ----------
nodes, node_w = leggauss(200)
speed = 6.0 * (nodes + 1.0)
speed_w = 6.0 * node_w
cosine, cosine_w = leggauss(12)
maxwell = np.exp(-speed**2 / 2) / (2 * np.pi)**1.5
radial_w = 4 * np.pi * speed**2 * maxwell * speed_w
V, C = np.meshgrid(speed, cosine, indexing="ij")
W = np.outer(radial_w, cosine_w / 2)


def average(values):
    """Maxwell average of a function of speed."""
    return np.sum(radial_w * values)


class KineticModel:
    """Galerkin form of df/dt + eps df/dvz = -rate(v)(f - angular mean)."""

    def __init__(self, rate, max_power=8, max_l=3):
        functions, slopes = [], []
        for l in range(max_l + 1):
            P = Legendre.basis(l)
            dP = P.deriv()
            for p in range(max_power + 1):
                norm = np.sqrt(average(speed**(2 * p)))
                functions.append((V**p * P(C) / norm).ravel())
                slope = (p * C * P(C) + (1 - C**2) * dP(C)) * V**(p - 1.0)
                slopes.append((slope / norm).ravel())
        phi, dphi = np.array(functions).T, np.array(slopes).T
        w = W.ravel()
        R = np.linalg.qr(np.sqrt(w)[:, None] * phi, mode="r")
        Rinv = np.linalg.inv(R)
        phi, dphi = phi @ Rinv, dphi @ Rinv
        cube = phi.reshape(len(speed), len(cosine), -1)
        mean = np.einsum("vcb,c->vb", cube, cosine_w / 2)
        mean = np.repeat(mean, len(cosine), axis=0)
        self.number = w @ phi
        self.drift = (w * (V * C).ravel()) @ phi
        self.energy = (w * (V**2 / 2).ravel()) @ phi
        self.field = dphi.T @ (w[:, None] * phi)
        loss = (w * rate(V).ravel())[:, None] * (phi - mean)
        self.elastic = -phi.T @ loss
        self.cooling = -phi.T @ (w[:, None] * (mean - self.number))

    def evolve(self, eps, time):
        """Drift and energy gain at a time after switching on the field."""
        state = expm((eps * self.field + self.elastic) * time) @ self.number
        return self.drift @ state, self.energy @ (state - self.number)

    def steady(self, eps, tau_energy):
        """Steady drift and energy gain with weak energy relaxation."""
        G = eps * self.field + self.elastic + self.cooling / tau_energy
        A = np.vstack([G, self.number])
        b = np.zeros(len(A))
        b[-1] = 1.0
        state = np.linalg.lstsq(A, b, rcond=None)[0]
        return self.drift @ state, self.energy @ (state - self.number)


# ---------- finite mobility for two different elastic scattering laws ----------
alloy = KineticModel(lambda v: v)
other = KineticModel(lambda v: 2.0 + v)
mu_scaled = 4 / (3 * np.sqrt(2 * np.pi))
eps, t_end = 0.002, 40.0
u1, gain1 = alloy.evolve(eps, t_end)
u2, gain2 = alloy.evolve(2 * eps, t_end)
u_rev, gain_rev = alloy.evolve(-eps, t_end)
assert abs(u1 / eps / mu_scaled - 1) < 1e-3
mu_other = average(speed**2 / (2.0 + speed)) / average(speed**2)
assert abs(other.evolve(eps, t_end)[0] / eps / mu_other - 1) < 1e-3

# ---------- drift is odd and linear, energy gain is even and quadratic ----------
order_drift = np.log2(u2 / u1)
order_gain = np.log2(gain2 / gain1)
assert abs(u_rev + u1) < 1e-5 * abs(u1)
assert abs(gain_rev - gain1) < 1e-3 * gain1
assert abs(order_drift - 1) < 2e-3 and abs(order_gain - 2) < 5e-3
delay_scaled = average(speed**0) / average(speed)
assert abs(gain1 / (eps**2 * mu_scaled) - (t_end - delay_scaled)) < 0.05

# ---------- weak single-time cooling fixes the energy but not the linear mobility ----------
for tau_test in (100.0, 1000.0):
    u_s, gain_s = alloy.steady(1e-3, tau_test)
    assert abs(u_s / 1e-3 / mu_scaled - 1) < 3e-3
    assert abs(gain_s / (1e-6 * mu_scaled * tau_test) - 1) < 1e-2

# ---------- entropy made by elastic collisions equals Joule power / T ----------
small = 0.01
first_order = small * C            # relative change of f for tau = path/v
collision = -V * first_order       # collision term divided by the Maxwellian
log_f = np.log(maxwell)[:, None] + np.log1p(first_order)
entropy_rate = -np.sum(W * collision * log_f)
assert abs(entropy_rate / (small**2 * mu_scaled) - 1) < 1e-3

# ---------- Monte Carlo of single electrons: late-time heating law ----------
rng = np.random.default_rng(7)
count, eps_mc, dt, t_start, steps = 30000, 0.3, 0.05, 100.0, 2000
v0 = (3 * eps_mc**2 * t_start * rng.exponential(size=count))**(1 / 3)
c0 = rng.uniform(-1, 1, count)
vz, perp2 = v0 * c0, v0**2 * (1 - c0**2)
vz += eps_mc * dt / 2
for _ in range(steps):
    v = np.sqrt(vz**2 + perp2)
    hit = rng.random(count) < -np.expm1(-v * dt)
    c = 2 * rng.random(count) - 1
    vz = np.where(hit, v * c, vz)
    perp2 = np.where(hit, v**2 * (1 - c**2), perp2)
    vz += eps_mc * dt
v2_end = vz**2 + perp2
scale3 = 3 * eps_mc**2 * (t_start + steps * dt)
mc_v2 = np.mean(v2_end) / (scale3**(2 / 3) * gamma(5 / 3))
mc_inverse = np.mean(v2_end**-0.5) / (scale3**(-1 / 3) * gamma(2 / 3))
# tolerances: sampling noise about 0.4 percent plus slow-electron corrections
assert abs(mc_v2 - 1) < 0.025 and abs(mc_inverse - 1) < 0.035

# ---------- worked example: bulk In0.53Ga0.47As, rough parameters ----------
q, hbar, kB = sc.e, sc.hbar, sc.k
T, mass_ratio, path = 40.0, 0.041, 1000e-9
density, gap_eV, phonon_eV = 1e20, 0.8, 0.034
eps_static, eps_high = 13.9, 11.6
deform_eV, elastic_modulus, lattice = 7.0, 1.2e11, 0.587e-9
m, kT = mass_ratio * sc.m_e, kB * T
v_unit = np.sqrt(kT / m)
t_unit = path / v_unit
mu = 4 * q * path / (3 * np.sqrt(2 * np.pi * m * kT))
tau_m = mu * m / q
field = 200.0
power_eV = mu * field**2
heat_time = 1.5 * kT / q / power_eV
snap = 100e-12
rows = []
for F in (50.0, 100.0, 200.0):
    u, gain = alloy.evolve(q * F * path / kT, snap / t_unit)
    rows.append((F / 100, u * v_unit * 100, gain * kT / q * 1e6))
simple_gain = power_eV * (snap - delay_scaled * t_unit) * 1e6
late = 100e-9
eps_ex = q * field * path / kT
late3 = 3 * eps_ex**2 * late / t_unit
late_energy = 0.5 * late3**(2 / 3) * gamma(5 / 3) * kT / q * 1e3
late_mobility = (2 / 3) * late3**(-1 / 3) * gamma(2 / 3) / mu_scaled

# alloy potential that would give the chosen mean free path
alloy_factor = m**2 * 0.53 * 0.47 * lattice**3 / 4 / (np.pi * hbar**4)
alloy_eV = np.sqrt(1 / (path * alloy_factor)) / q

# polar optical phonons: exchange of energy for a Maxwellian at theta*T
w = phonon_eV * q / kT
omega = phonon_eV * q / hbar
coupling = (q**2 / (4 * np.pi * sc.epsilon_0 * hbar)
            * np.sqrt(m / (2 * phonon_eV * q)) * (1 / eps_high - 1 / eps_static))
occupation = 1 / np.expm1(w)


def phonon_rates(theta):
    """Mean emission and absorption rates per electron (1/s)."""
    pre = 2 * coupling * omega * 2 / np.sqrt(np.pi) / theta**1.5 * np.sqrt(w)
    opts = dict(epsabs=0, epsrel=1e-10, limit=200)
    emit = quad(lambda y: np.exp(-(y + w) / theta) * np.arcsinh(np.sqrt(y / w)),
                0, 50, **opts)[0]
    absorb = quad(lambda x: np.exp(-x / theta) * np.arcsinh(np.sqrt(x / w)),
                  0, 50, **opts)[0]
    return pre * (occupation + 1) * emit, pre * occupation * absorb


emit0, absorb0 = phonon_rates(1.0)
assert abs(emit0 / absorb0 - 1) < 1e-6    # no net exchange in equilibrium
step = 1e-3
hot, cold = phonon_rates(1 + step), phonon_rates(1 - step)
loss_slope = w * ((hot[0] - hot[1]) - (cold[0] - cold[1])) / (2 * step)
tau_e = 1.5 / loss_slope
excess_eV = power_eV * tau_e
temp_rise = excess_eV * q / (1.5 * kB)

# ionised impurities (Born approximation, screened Coulomb, as many donors as electrons)
perm = eps_static * sc.epsilon_0
screen2 = perm * kT / (q**2 * density)
E = speed**2 / 2 * kT
g2 = 8 * m * E * screen2 / hbar**2
imp_rate = (density * q**4 / (16 * np.pi * np.sqrt(2 * m) * perm**2)
            * E**-1.5 * (np.log1p(g2) - g2 / (1 + g2)))
alloy_rate = speed * v_unit / path
mu_imp = q / m * average(speed**2 / imp_rate) / average(speed**2)
mu_both = q / m * average(speed**2 / (imp_rate + alloy_rate)) / average(speed**2)
mu_grid = q / m * average(speed**2 / alloy_rate) / average(speed**2)
assert abs(mu_grid / mu - 1) < 1e-6

path_ac = np.pi * hbar**4 * elastic_modulus / (m**2 * (deform_eV * q)**2 * kT)
band_density = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
degeneracy = density / band_density / 2**1.5
mass_rise = 2 * 1.5 * kT / (gap_eV * q)

print(f"test: scaled mobility, kinetic solution {u1/eps:.5f}, formula {mu_scaled:.5f}")
print(f"test: field order of drift {order_drift:.4f}, of energy gain {order_gain:.4f}")
print(f"test: entropy rate / (Joule power/T) = {entropy_rate/(small**2*mu_scaled):.5f}")
print(f"test: Monte Carlo / late law, <v^2> {mc_v2:.4f}, <1/v> {mc_inverse:.4f}")
print(f"input: temperature {T:.0f} K, mass {mass_ratio} m_e, path {path*1e9:.0f} nm")
print(f"input: electron density {density*1e-6:.1e} cm^-3, gap {gap_eV} eV")
print(f"input: optical phonon {phonon_eV*1e3:.0f} meV")
print(f"input: dielectric constants static {eps_static}, high-frequency {eps_high}")
print(f"input: deformation potential {deform_eV} eV, modulus {elastic_modulus/1e9:.0f} GPa")
print(f"alloy potential implied by the path: {alloy_eV:.2f} eV")
print(f"thermal energy kT: {kT/q*1e3:.3f} meV")
print(f"thermal speed sqrt(kT/m): {v_unit*100:.3e} cm/s")
print(f"linear mobility: {mu*1e4:.3e} cm2/Vs = {mu:.2f} m2/Vs")
print(f"momentum relaxation time mu m/e: {tau_m*1e12:.2f} ps")
print(f"main field: {field/100:.1f} V/cm")
print(f"energy from field over one path: {field*path*1e3:.3f} meV")
print(f"linear drift speed at main field: {mu*field*100:.3e} cm/s")
print(f"Joule power per electron: {power_eV*1e-6:.3f} ueV/ps")
print(f"time to gain 3kT/2 at that power: {heat_time*1e9:.2f} ns")
print(f"start-up delay of heating: {delay_scaled*t_unit*1e12:.2f} ps")
print(f"elastic-only kinetic solution after {snap*1e12:.0f} ps:")
for F_cm, drift_cm, gain_ueV in rows:
    print(f"  field {F_cm:.1f} V/cm: drift {drift_cm:.4e} cm/s, gain {gain_ueV:.2f} ueV")
print(f"second-order formula for gain at main field: {simple_gain:.2f} ueV")
print(f"elastic-only late law at {late*1e9:.0f} ns: mean energy {late_energy:.1f} meV")
print(f"elastic-only late law: mobility / linear mobility = {late_mobility:.3f}")
print(f"optical-phonon energy relaxation time (Maxwell form): {tau_e*1e12:.1f} ps")
print(f"steady excess energy if the Maxwell form is kept: {excess_eV*1e6:.1f} ueV")
print(f"steady electron temperature rise if the Maxwell form is kept: {temp_rise:.3f} K")
print(f"mobility change from that rise (T^-1/2): {-50*temp_rise/T:.2f} percent")
print(f"neglected: optical absorption rate x tau_m = {absorb0*tau_m*100:.3f} percent")
print(f"neglected: impurity-only mobility {mu_imp*1e4:.2e} cm2/Vs")
print(f"neglected: impurity-only momentum time {mu_imp*m/q*1e12:.0f} ps")
print(f"neglected: impurities change mobility by {(mu_both/mu-1)*100:.1f} percent")
print(f"neglected: acoustic / alloy scattering rate {path/path_ac*100:.2f} percent")
print(f"neglected: nonparabolic mass rise about {mass_rise*100:.2f} percent")
print(f"neglected: degeneracy parameter (not the mobility change) about {degeneracy*100:.2f} percent")
print("verified")
```

Output:

```
test: scaled mobility, kinetic solution 0.53189, formula 0.53192
test: field order of drift 0.9998, of energy gain 1.9999
test: entropy rate / (Joule power/T) = 1.00002
test: Monte Carlo / late law, <v^2> 1.0042, <1/v> 0.9992
input: temperature 40 K, mass 0.041 m_e, path 1000 nm
input: electron density 1.0e+14 cm^-3, gap 0.8 eV
input: optical phonon 34 meV
input: dielectric constants static 13.9, high-frequency 11.6
input: deformation potential 7.0 eV, modulus 120 GPa
alloy potential implied by the path: 0.93 eV
thermal energy kT: 3.447 meV
thermal speed sqrt(kT/m): 1.216e+07 cm/s
linear mobility: 1.877e+05 cm2/Vs = 18.77 m2/Vs
momentum relaxation time mu m/e: 4.37 ps
main field: 2.0 V/cm
energy from field over one path: 0.200 meV
linear drift speed at main field: 3.753e+05 cm/s
Joule power per electron: 0.751 ueV/ps
time to gain 3kT/2 at that power: 6.89 ns
start-up delay of heating: 5.15 ps
elastic-only kinetic solution after 100 ps:
  field 0.5 V/cm: drift 9.3744e+04 cm/s, gain 4.45 ueV
  field 1.0 V/cm: drift 1.8708e+05 cm/s, gain 17.78 ueV
  field 2.0 V/cm: drift 3.7109e+05 cm/s, gain 70.85 ueV
second-order formula for gain at main field: 71.19 ueV
elastic-only late law at 100 ns: mean energy 38.4 meV
elastic-only late law: mobility / linear mobility = 0.341
optical-phonon energy relaxation time (Maxwell form): 50.8 ps
steady excess energy if the Maxwell form is kept: 38.1 ueV
steady electron temperature rise if the Maxwell form is kept: 0.295 K
mobility change from that rise (T^-1/2): -0.37 percent
neglected: optical absorption rate x tau_m = 0.133 percent
neglected: impurity-only mobility 1.28e+06 cm2/Vs
neglected: impurity-only momentum time 30 ps
neglected: impurities change mobility by -29.7 percent
neglected: acoustic / alloy scattering rate 2.08 percent
neglected: nonparabolic mass rise about 1.29 percent
neglected: degeneracy parameter (not the mobility change) about 0.35 percent
verified
```
